\section*{Response of the charging energy of a disc-shaped sensing dot}

\subsection*{Model and conventions}

We model a sensing dot as a conducting disc of zero thickness and radius $R=100$~nm in the plane $z=0$. The half-space $z<0$ is the silicon substrate, treated as an insulator without mobile charge and given an assumed relative permittivity $\varepsilon_1=12$. Above the plane lies the HfO$_2$ gate dielectric, with an assumed relative permittivity $\varepsilon_2=20$. Both media are linear, isotropic and uniform. All numbers on this page belong to this model. Units are SI, $e>0$ is the elementary charge and $\varepsilon_0$ the vacuum permittivity.

We compare two arrangements. In the \emph{isolated} one, the dielectric fills all of $z>0$ and the potential vanishes at infinity. In the \emph{gated} one, the dielectric ends at an assumed thickness $d=10$~nm on a grounded metal plane of infinite extent.

The disc is a classical conductor: it is an equipotential, and its energy contains no quantised level spacing. It exchanges electrons with reservoirs through tunnel contacts, which we take to add no capacitance and to be weak enough that the number $N$ of excess electrons is an integer.

The total capacitance $C$ is the charge on the disc per unit potential with all other conductors grounded. If gate voltages put the uncharged disc at the potential $\phi_g$, superposition gives it the potential $\phi_g+Q/C$ when it carries a charge $Q$. Integrating from $Q=0$ to $Q=-Ne$ gives the energy $U(N)$, and from it the cost $\mu(N)=U(N)-U(N-1)$ of the $N$th electron:
\begin{equation}
U(N)=\frac{1}{2}\frac{N^2e^2}{C}-Ne\phi_g,\qquad
\mu(N)=\Bigl(N-\frac{1}{2}\Bigr)\frac{e^2}{C}-e\phi_g .
\label{eq:mu}
\end{equation}
We define the charging energy as the spacing of these costs,
\begin{equation}
E_C=\mu(N+1)-\mu(N)=\frac{e^2}{C},
\label{eq:EC}
\end{equation}
which is twice the energy of the first electron at $\phi_g=0$.

\subsection*{The question}

Change one thing at a time. Does $E_C$ rise or fall, and by what factor? Predict the answer by reasoning, then calculate it.

\begin{itemize}
\item[A.] Starting from the isolated disc, the grounded plane is brought in from infinity, first to a distance of 1000~nm and then to 10~nm, with dielectric filling the gap.
\item[B.] The dielectric of the gated dot is made twice as thick.
\item[C.] The radius is halved.
\item[D.] The gate dielectric is replaced by one with an assumed $\varepsilon_2'=4$.
\item[E.] The substrate is replaced by one with an assumed $\varepsilon_1'=6$.
\item[F.] The gate voltage of the gated dot is raised from zero to 1~mV.
\end{itemize}

Answer C, D and E for both arrangements. A prime marks a quantity after the change, and the \emph{response factor} is $E_C'/E_C$.

\subsection*{The isolated disc}

First put the disc, at potential $V$, in a uniform medium. With $r$ the distance from the axis, introduce oblate spheroidal coordinates
\begin{equation}
r=R\sqrt{(1+\xi^2)(1-\eta^2)},\qquad z=R\xi\eta,
\end{equation}
where $\xi\ge0$ and $-1\le\eta\le1$. The disc is the surface $\xi=0$, and the rest of its plane is $\eta=0$. For a potential that depends on $\xi$ alone, Laplace's equation and its solution with $\phi=V$ on the disc and $\phi=0$ at infinity are
\begin{equation}
\frac{d}{d\xi}\Bigl[(1+\xi^2)\frac{d\phi}{d\xi}\Bigr]=0,\qquad
\phi=V\Bigl(1-\frac{2}{\pi}\arctan\xi\Bigr).
\label{eq:phi}
\end{equation}
This potential is even in $z$ and smooth across the plane outside the disc, so its normal derivative vanishes there.

Now let the two half-spaces have different permittivities. The same function still solves Laplace's equation in each and is continuous at the interface. The normal displacement is continuous too, because it is zero on both sides. By the uniqueness theorem, Eq.~\eqref{eq:phi} is therefore the potential of the disc at the interface.

Next to either face $|z|=R\xi|\eta|$ with $|\eta|=\sqrt{1-r^2/R^2}$, so the field pointing away from the face is $(2/\pi)\,V/\sqrt{R^2-r^2}$. Gauss's law gives the charge per area of both faces together:
\begin{equation}
\sigma(r)=\frac{2\varepsilon_0(\varepsilon_1+\varepsilon_2)V}{\pi\sqrt{R^2-r^2}} .
\label{eq:sigma}
\end{equation}
Since $\int_0^R 2\pi r\,dr/\sqrt{R^2-r^2}=2\pi R$, the capacitance and charging energy of the isolated disc are
\begin{equation}
C_0=4\varepsilon_0(\varepsilon_1+\varepsilon_2)R,\qquad
E_0=\frac{e^2}{4\varepsilon_0(\varepsilon_1+\varepsilon_2)R}.
\label{eq:E0}
\end{equation}
For our dot $C_0=1.13 \times 10^{-16}$~F and $E_0=1.41$~meV, or $E_0/k_B=16.4$~K with $k_B$ the Boltzmann constant. The gate dielectric supplies the share $w_0=\varepsilon_2/(\varepsilon_1+\varepsilon_2)=0.625$ of the capacitance.

\subsection*{Grounded gates lower the charging energy}

Dirichlet's principle states that
\begin{equation}
CV^2=\min_\phi\int\varepsilon_0\,\varepsilon(z)\,|\nabla\phi|^2\,d^3x ,
\label{eq:dirichlet}
\end{equation}
where $\varepsilon(z)$ is the local relative permittivity and $\phi$ runs over continuous functions equal to $V$ on the disc and to zero on grounded conductors and at infinity. Add grounded gates of any shape, with the premise that all space outside the metal keeps $\varepsilon_1$ below the plane and $\varepsilon_2$ above it. The potential of this new problem, continued as zero through the gates, is an admissible function for the isolated disc. Its integral cannot lie below the minimum $C_0V^2$, so
\begin{equation}
C\ge C_0,\qquad E_C\le E_0=\frac{e^2}{4\varepsilon_0(\varepsilon_1+\varepsilon_2)R}.
\label{eq:bound}
\end{equation}

For the plane gate, a second bound follows by splitting the integral at $z=0$. Reflect the substrate potential into the upper half-space. The result is admissible for a disc in a uniform medium, whose capacitance is $8R$ times the absolute permittivity, so the substrate contributes at least $4\varepsilon_0\varepsilon_1RV^2$. In the dielectric, the potential drops by $V$ along each vertical line from disc to gate, and the Cauchy--Schwarz inequality gives $\int_0^d(\partial_z\phi)^2dz\ge V^2/d$. The remaining parts of the integral are not negative, so
\begin{equation}
C\ge C_p=4\varepsilon_0\varepsilon_1R+\frac{\pi\varepsilon_0\varepsilon_2R^2}{d},\qquad
E_C\le E_p=\frac{e^2}{C_p}.
\label{eq:plate}
\end{equation}
We call this the plate bound. For our dot $C_p=5.99 \times 10^{-16}$~F and $E_p=0.268$~meV. The second term of $C_p$, the parallel-plate capacitance, has the share $w=0.929$.

Logarithmic differentiation gives the response of the two bounds to small changes:
\begin{align}
d\ln E_0&=-d\ln R-w_0\,d\ln\varepsilon_2-(1-w_0)\,d\ln\varepsilon_1,\\
d\ln E_p&=-(1+w)\,d\ln R+w\,d\ln d-w\,d\ln\varepsilon_2-(1-w)\,d\ln\varepsilon_1 .
\end{align}
Because $w>w_0$ here, the plate bound is more sensitive than $E_0$ to the radius and the gate dielectric, and less sensitive to the substrate. We use $E_p'/E_p$ as the \emph{plate estimate} of a response factor. A ratio of two upper bounds is not itself a bound, so limits on the response need a further argument.

\subsection*{The gated dot as a minimum problem}

Decompose an axially symmetric charge density on the disc, of total charge $Q$, into plane waves of wave number $k$. Their amplitudes are $\sigma_k=Qs$, with the form factor
\begin{equation}
s=\frac{2\pi}{Q}\int_0^R\sigma(r)J_0(kr)\,r\,dr ,
\end{equation}
where $J_0$ is a Bessel function and $s=1$ at $k=0$. A wave with potential amplitude $\phi_k$ in the plane varies as $e^{kz}$ in the substrate and as $\sinh k(d-z)/\sinh kd$ in the dielectric. Gauss's law at $z=0$ then gives
\begin{equation}
\sigma_k=\varepsilon_0k\,\kappa(k)\,\phi_k,\qquad
\kappa(k)=\varepsilon_1+\varepsilon_2\coth kd .
\label{eq:kappa}
\end{equation}
The electrostatic energy is $\frac{1}{2}\int\sigma_k\phi_k\,d^2k/(2\pi)^2$. By Thomson's theorem the equilibrium density minimises it at fixed $Q$, and the minimum is $\frac{1}{2}Q^2/C$. Hence
\begin{equation}
E_C=\frac{e^2}{2\pi\varepsilon_0}\min_s\int_0^\infty\frac{s^2}{\kappa(k)}\,dk .
\label{eq:thomson}
\end{equation}

This yields a \emph{comparison rule}. Suppose that a change at fixed $R$ satisfies $a\le\kappa/\kappa'\le b$ for all $k$, with constants $a$ and $b$. The integral for each trial density is then multiplied by a factor between $a$ and $b$, and so is the minimum:
\begin{equation}
a\le\frac{E_C'}{E_C}\le b .
\label{eq:compare}
\end{equation}

With $x=kR$, $t=d/R$ and $\beta=(\varepsilon_2-\varepsilon_1)/(\varepsilon_2+\varepsilon_1)$, Eq.~\eqref{eq:thomson} becomes
\begin{equation}
\frac{E_C}{E_0}=\min_s\frac{2}{\pi}\int_0^\infty s^2\,[1-g(x)]\,dx,\qquad
g(x)=1-\frac{\varepsilon_1+\varepsilon_2}{\kappa}=\frac{1+\beta}{e^{2xt}+\beta}.
\label{eq:g}
\end{equation}
The density of Eq.~\eqref{eq:sigma} has $s=\sin x/x$, and $\int_0^\infty s^2dx=\pi/2$, so removing the gate ($g\to0$) returns $E_C=E_0$. Lengths enter the right-hand side through $t$ alone, while $E_0\propto1/R$. This gives a \emph{scaling rule} for any $\lambda>0$:
\begin{equation}
E_C(\lambda R,\lambda d)=\frac{E_C(R,d)}{\lambda}.
\label{eq:scale}
\end{equation}

\subsection*{Predictions by reasoning}

\paragraph{A. Bringing in the gate.}
By Eq.~\eqref{eq:bound} the charging energy falls. For $d\gg R$ the function $g$ is confined to $x$ of order $1/t$, where $s\to1$: the gate sees the dot as a point charge. To first order in $g$ we keep the density of the isolated disc, and the relative change is $-(2/\pi)\int_0^\infty g\,dx$. The substitution $q=e^{-2xt}$ gives
\begin{equation}
\frac{E_C-E_0}{E_0}\simeq-\frac{(1+\beta)\ln(1+\beta)}{\pi\beta}\,\frac{R}{d}.
\label{eq:far}
\end{equation}
With $\beta=0.250$ we predict a fall of 3.55\,\% for the gate at 1000~nm. For the gate at 10~nm, the plate bound requires $E_C$ to fall below $E_0$ by a factor of at least $C_p/C_0=5.28$.

\paragraph{B. Doubling the thickness.}
The identity $\coth(2y)=\frac{1}{2}(\coth y+\tanh y)$ places $\coth(2kd)$ between $\frac{1}{2}\coth kd$ and $\coth kd$. Thus $1\le\kappa/\kappa'\le2$, and by Eq.~\eqref{eq:compare} the charging energy rises by a factor between 1 and 2. In $C_p$ the plate term is halved and the substrate term stays, so the plate estimate is $1/(1-w/2)=1.87$.

\paragraph{C. Halving the radius.}
For the isolated disc $E_0\propto1/R$, so the charging energy doubles. For the gated dot, Eq.~\eqref{eq:scale} gives $E_C(R/2,d)=2E_C(R,2d)$. The response factor is therefore twice that of change B and lies between 2 and 4. These limits correspond to a capacitance proportional to the radius and to the area, respectively. The plate estimate is $2/(1-w/2)=3.73$.

\paragraph{D. Lowering the permittivity of the gate dielectric.}
The isolated disc responds with the factor $(\varepsilon_1+\varepsilon_2)/(\varepsilon_1+\varepsilon_2')=2$. For the gated dot write $u=\coth kd\ge1$. The ratio
\begin{equation}
\frac{\kappa}{\kappa'}=\frac{\varepsilon_1+\varepsilon_2u}{\varepsilon_1+\varepsilon_2'u}
\end{equation}
increases with $u$, from the isolated factor at $u=1$ towards $\varepsilon_2/\varepsilon_2'=5$. The charging energy of the gated dot thus rises by a factor between 2 and 5. The plate estimate is $1/(1-w+w\varepsilon_2'/\varepsilon_2)=3.89$.

\paragraph{E. Lowering the permittivity of the substrate.}
The isolated factor is $(\varepsilon_1+\varepsilon_2)/(\varepsilon_1'+\varepsilon_2)=1.23$. This time $\kappa/\kappa'=(\varepsilon_1+\varepsilon_2u)/(\varepsilon_1'+\varepsilon_2u)$ decreases with $u$, from the isolated factor towards 1. The charging energy of the gated dot rises, but by no larger a factor than that of the isolated disc. The plate estimate is $1/[w+(1-w)\varepsilon_1'/\varepsilon_1]=1.04$.

\paragraph{F. Raising the gate voltage.}
The disc has a fixed radius and the media are linear, so $C$ is independent of the gate voltage $V_g$. That voltage enters Eq.~\eqref{eq:mu} through $\phi_g$, which cancels in Eq.~\eqref{eq:EC}. The response factor is 1: all the costs $\mu(N)$ shift together and keep their spacing.

\subsection*{Calculation}

To evaluate Eq.~\eqref{eq:g}, we give the density of the isolated disc one adjustable parameter $c$:
\begin{equation}
\sigma(r)=\frac{Q}{2\pi R^2\eta}\,[1+2cP_2(\eta)],\qquad \eta=\sqrt{1-r^2/R^2},
\end{equation}
where $P_2(\eta)=(3\eta^2-1)/2$ is a Legendre polynomial. The added term carries no net charge, and for $c>0$ it moves charge from the rim to the centre. The form factor is
\begin{equation}
s=\int_0^1[1+2cP_2(\eta)]\,J_0\bigl(x\sqrt{1-\eta^2}\bigr)\,d\eta=j_0(x)+c\,j_2(x),
\end{equation}
with $j_l$ the spherical Bessel functions. For even $l$ and $m$ these obey $\int_0^\infty j_lj_m\,dx=\pi\delta_{lm}/[2(2l+1)]$. The expression to be minimised is therefore $M_{00}+2cM_{02}+c^2M_{22}$, where
\begin{equation}
M_{lm}=\frac{\delta_{lm}}{2l+1}-\frac{2}{\pi}\int_0^\infty j_l(x)\,j_m(x)\,g(x)\,dx .
\label{eq:M}
\end{equation}
Its minimum lies at $c=-M_{02}/M_{22}$ and defines the \emph{two-term value}
\begin{equation}
E^{(2)}=E_0\Bigl(M_{00}-\frac{M_{02}^2}{M_{22}}\Bigr)\ge E_C .
\label{eq:two}
\end{equation}
The inequality holds because we have minimised over a subset of all densities.

For the gated dot, numerical integration gives $M_{00}=0.184$, $M_{02}=-0.0453$ and $M_{22}=0.109$. Then $c=0.416$, so the gate draws charge from the rim towards the centre. The charging energy is
\begin{equation}
E^{(2)}=0.234\ \mathrm{meV},
\end{equation}
or $E^{(2)}/k_B=2.72$~K, which corresponds to a capacitance of 6.84 × 10⁻¹⁶~F. This is a tighter upper bound than $E_p$. A third trial term, proportional to $P_4(\eta)/\eta$, adds a multiple of $j_4$ to $s$. The minimum is then $E_0/(M^{-1})_{00}$ with the three-by-three matrix of Eq.~\eqref{eq:M}, and it lies 0.089\,\% below the two-term value.

\paragraph{Change A.}
With the gate at 1000~nm, Eq.~\eqref{eq:two} gives 1.36~meV. This is a fall of 3.55\,\%, against the predicted 3.55\,\%. With the gate at 10~nm the charging energy is lower than $E_0$ by the factor 6.04, against the predicted minimum of 5.28.

\paragraph{Changes B to E.}
We recompute $E_0$, $\beta$ and $t$ for each change and evaluate Eq.~\eqref{eq:two} again. The table lists the response factor of the isolated disc, followed by the proven interval, the plate estimate and the ratio of two-term values for the gated dot. The last column is the two-term value after the change.

\begin{center}
\begin{tabular}{lccccc}
\hline
Change & Isolated & Interval & Plate & Two-term & $E^{(2)}$ (meV)\\
\hline
B: $d\to2d$ & -- & 1 to 2 & 1.87 & 1.72 & 0.403\\
C: $R\to R/2$ & 2 & 2 to 4 & 3.73 & 3.44 & 0.806\\
D: $\varepsilon_2\to4$ & 2 & 2 to 5 & 3.89 & 3.61 & 0.844\\
E: $\varepsilon_1\to6$ & 1.23 & 1 to 1.23 & 1.04 & 1.06 & 0.248\\
\hline
\end{tabular}
\end{center}

All four changes raise the charging energy, and each calculated factor lies inside its interval. Compared with the two-term factors, the plate estimate overstates the response in B, C and D and understates it in E. Equation~\eqref{eq:E0} limits the value of $E_C$, but it does not give the response of the gated dot: the gate strengthens the response to the radius and to the dielectric, and it weakens the response to the substrate from 23\,\% to 5.9\,\%.

\paragraph{Change F.}
Take the field to vanish deep in the substrate. With the disc uncharged, the uniform potential $V_g$ then satisfies all boundary conditions, so $\phi_g=V_g$. Each $\mu(N)$ falls by 1~meV. At zero temperature, the equilibrium electron number is the largest $N$ whose cost lies below the fixed electrochemical potential of the reservoirs. It steps up whenever one of the costs falls through that level, so the steps repeat with the period
\begin{equation}
\Delta V_g=\frac{e}{C}=\frac{E_C}{e}.
\end{equation}
The two-term value gives $\Delta V_g=0.234$~mV, and the change of 1~mV spans 4.27 periods. Changes B to E multiply this period by the same factors as the charging energy.

\subsection*{The radius required by a given charging energy}

Suppose the dot must have $E_C\ge E_*=2$~meV with the original permittivities. For any arrangement of grounded gates that meets the premise of Eq.~\eqref{eq:bound}, it is necessary that
\begin{equation}
R\le\frac{e^2}{4\varepsilon_0(\varepsilon_1+\varepsilon_2)E_*}=70.7\ \mathrm{nm}.
\end{equation}
No such arrangement brings the dot of radius 100~nm to this target. Under the plane gate at 10~nm, Eq.~\eqref{eq:plate} also requires $C_p\le e^2/E_*$. Solving this quadratic inequality for $R$ gives the stricter necessary condition
\begin{equation}
R\le\frac{2d}{\pi\varepsilon_2}\left[\sqrt{\varepsilon_1^2+\frac{\pi\varepsilon_2e^2}{4\varepsilon_0E_*d}}-\varepsilon_1\right]=34.3\ \mathrm{nm}.
\end{equation}